# A Saddle Search Along the Adjugate Hessian Times the Gradient: a numerical check

```python
"""
Result under test: for an energy V(x) with gradient g and Hessian H, the flow
    dx/dt = adj(H) g     obeys     dg/dt = det(H) g,
so the direction of g is fixed and |g| = |g(0)| exp(integral of det(H) dt).
adj(H) is the transposed cofactor matrix; t is a curve parameter, not time.
Example: an oxygen atom on a square lattice of hollow sites, with rough
parameters in the regime of Rh(100), and one fixed oxygen neighbour.
Lengths are in nm, energies in eV, gradients in eV/nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import fsolve, brentq, minimize, minimize_scalar

norm, det = np.linalg.norm, np.linalg.det


def adjugate(matrix):
    """Transposed cofactors, valid for singular matrices too."""
    n = len(matrix)
    result = np.empty((n, n))
    for i in range(n):
        for j in range(n):
            minor = np.delete(np.delete(matrix, i, 0), j, 1)
            result[j, i] = (-1) ** (i + j) * det(minor)
    return result


# ---------- General identities, beyond two dimensions ----------
rng = np.random.default_rng(4)
S = rng.normal(size=(4, 4))
S = S + S.T
W = rng.normal(size=(5, 4))


def quartic_gradient(p):
    return S @ p + W.T @ (W @ p) ** 3


def quartic_hessian(p):
    return S + 3 * W.T @ np.diag((W @ p) ** 2) @ W


worst_identity = 0.0
for _ in range(10):
    p = rng.normal(size=4)
    g4, H4 = quartic_gradient(p), quartic_hessian(p)
    velocity = adjugate(H4) @ g4
    eps = 1e-5 / norm(velocity)
    change = (quartic_gradient(p + eps * velocity)
              - quartic_gradient(p - eps * velocity)) / (2 * eps)
    error = norm(change - det(H4) * g4) / (norm(H4) * norm(velocity))
    worst_identity = max(worst_identity, error)
assert worst_identity < 1e-6

# Rank n-1: the adjugate is a projector on the null vector times a product.
Q, _ = np.linalg.qr(rng.normal(size=(4, 4)))
singular = Q @ np.diag([0.0, 2.0, -1.0, 3.0]) @ Q.T
assert np.allclose(adjugate(singular), -6.0 * np.outer(Q[:, 0], Q[:, 0]),
                   atol=1e-11)

# Free particles on a line: adj(H) g = 0 although neither factor vanishes.
q = sp.symbols("q0:3")
V_line = (q[0] - q[1]) ** 4 + (q[1] - q[2]) ** 4 + (q[0] - q[2]) ** 2
place = {q[0]: 0, q[1]: 1, q[2]: 3}
g_line = sp.Matrix([V_line.diff(s) for s in q]).subs(place)
A_line = sp.hessian(V_line, q).subs(place).adjugate()
assert g_line != sp.zeros(3, 1) and A_line != sp.zeros(3, 3)
assert A_line * g_line == sp.zeros(3, 1)

# Free particles in a plane: two translations make the whole adjugate vanish.
c = sp.symbols("c0:6")
V_plane = sum(((c[2*i] - c[2*j])**2 + (c[2*i+1] - c[2*j+1])**2 - 1)**2
              for i, j in ((0, 1), (1, 2), (0, 2)))
place = dict(zip(c, [sp.Integer(0), sp.Integer(0), sp.Rational(6, 5),
                     sp.Rational(1, 7), sp.Rational(2, 5), sp.Rational(4, 3)]))
g_plane = sp.Matrix([V_plane.diff(s) for s in c]).subs(place)
A_plane = sp.hessian(V_plane, c).subs(place).adjugate()
assert g_plane != sp.zeros(6, 1) and A_plane == sp.zeros(6, 6)

# ---------- Model energy of the oxygen atom ----------
spacing, site_barrier, coupling = 0.27, 0.60, 0.10
repulsion_height, repulsion_width = 1.0, 0.18
temperature, mass_u, angle_deg, start_force = 500.0, 16.0, 20.0, 0.5
wave = 2 * np.pi / spacing

x, y = sp.symbols("x y")
lattice_part = (site_barrier / 2 * (2 - sp.cos(wave * x) - sp.cos(wave * y))
                + coupling * (1 - sp.cos(wave * x)) * (1 - sp.cos(wave * y)))
neighbour_part = repulsion_height * sp.exp(
    -((x + spacing) ** 2 + (y + spacing) ** 2) / (2 * repulsion_width ** 2))
V_model = lattice_part + neighbour_part
energy_xy = sp.lambdify((x, y), V_model, "numpy")
gradient_xy = sp.lambdify((x, y), [V_model.diff(x), V_model.diff(y)], "numpy")
hessian_xy = sp.lambdify((x, y), sp.hessian(V_model, (x, y)), "numpy")
push_xy = sp.lambdify((x, y), [neighbour_part.diff(x),
                               neighbour_part.diff(y)], "numpy")


def energy(p):
    return float(energy_xy(p[0], p[1]))


def gradient(p):
    return np.array(gradient_xy(p[0], p[1]), dtype=float)


def hessian(p):
    return np.array(hessian_xy(p[0], p[1]), dtype=float)


def numerical_gradient(p, h=1e-5):
    """Gradient from energies alone."""
    return np.array([(energy(p + h * e) - energy(p - h * e)) / (2 * h)
                     for e in np.eye(2)])


def follow(grad, hess, degrees):
    """Integrate the adjugate flow from a point near the minimum."""
    low = fsolve(grad, [0.003, 0.003], xtol=1e-13)
    r = np.array([np.cos(np.radians(degrees)), np.sin(np.radians(degrees))])
    start = fsolve(lambda p: grad(p) - start_force * r, low, xtol=1e-13)
    run = solve_ivp(lambda t, p: adjugate(hess(p)) @ grad(p),
                    (0, 80 / det(hess(low))), start, method="DOP853",
                    rtol=1e-10, atol=1e-13, dense_output=True)
    assert run.success
    return low, r, run


minimum, direction, run = follow(gradient, hessian, angle_deg)
path, end_time = run.sol, run.t[-1]
saddle = fsolve(gradient, [spacing / 2, 0.0], xtol=1e-13)
assert norm(run.y[:, -1] - saddle) < 1e-7
eig_min = np.linalg.eigvalsh(hessian(minimum))
eig_saddle, modes_saddle = np.linalg.eigh(hessian(saddle))
assert eig_min[0] > 0 and eig_saddle[0] < 0 < eig_saddle[1]
barrier = energy(saddle) - energy(minimum)

# Part of the curve on which the gradient is well above rounding noise.
times = np.linspace(0, end_time, 4000)
sizes = np.array([norm(gradient(path(t))) for t in times])
peak = int(np.argmax(sizes))
stop = times[peak + int(np.argmax(sizes[peak:] < start_force))]
inner = np.linspace(0, stop, 400)
worst_angle = 0.0
for t in inner:
    g = numerical_gradient(path(t))
    sine = (direction[0] * g[1] - direction[1] * g[0]) / norm(g)
    assert g @ direction > 0
    worst_angle = max(worst_angle, abs(np.degrees(np.arcsin(sine))))
assert worst_angle < 1e-3
top_energy = max(energy(path(t)) for t in times)
assert top_energy < energy(saddle) + 1e-9


# Exponential law, with the exponent from quadrature.
def determinant_on_path(t):
    return det(hessian(path(t)))


exponent_stop = quad(determinant_on_path, 0, stop, limit=200)[0]
log_stop = np.log(norm(numerical_gradient(path(stop))) / start_force)
assert abs(exponent_stop - log_stop) < 1e-5

# The peak of |g| (search) lies where det(H) changes sign (root).
signs = np.array([determinant_on_path(t) for t in inner])
first = int(np.argmax(signs < 0))
fold_time = brentq(determinant_on_path, inner[first - 1], inner[first],
                   xtol=1e-16)
search = minimize_scalar(lambda s: -norm(gradient(path(s * stop))),
                         bounds=(0, 1), method="bounded",
                         options={"xatol": 1e-9})
assert abs(search.x - fold_time / stop) < 1e-3
fold = path(fold_time)
critical_force = norm(gradient(fold))
exponent_fold = quad(determinant_on_path, 0, fold_time, limit=200)[0]
assert abs(start_force * np.exp(exponent_fold) / critical_force - 1) < 1e-5
fold_velocity = adjugate(hessian(fold)) @ gradient(fold)
tangent_angle = np.degrees(np.arccos(
    fold_velocity @ direction / norm(fold_velocity)))
assert norm(fold_velocity) > 1.0 and tangent_angle > 5

# Between the minimum and the peak of |g|, points of the curve are minima of
# the energy tilted by a constant force.
tilt = 0.6 * critical_force
tilt_time = brentq(lambda t: norm(gradient(path(t))) - tilt, 0, fold_time,
                   xtol=1e-16)
tilted = minimize(lambda p: energy(p) - tilt * direction @ p, minimum,
                  method="Nelder-Mead",
                  options={"xatol": 1e-10, "fatol": 1e-15, "maxiter": 2000})
tilt_gap = norm(tilted.x - path(tilt_time))
assert tilt_gap < 1e-6


# Overdamped motion under a constant force: held in the first well below the
# peak force; just above it, the atom leaves that well and settles in the next.
def pushed_position(force):
    motion = solve_ivp(lambda t, p: force * direction - gradient(p),
                       (0, 2), minimum, rtol=1e-7, atol=1e-10)
    return motion.y[0, -1]


held_x = pushed_position(0.95 * critical_force)
freed_x = pushed_position(1.05 * critical_force)
assert held_x < saddle[0] < freed_x

# Stability: at a stationary point of the energy, the flow has Jacobian det(H)
# times the unit matrix.
summit = fsolve(gradient, [spacing / 2, spacing / 2], xtol=1e-13)
assert np.all(np.linalg.eigvalsh(hessian(summit)) < 0)
for point, attracts in ((minimum, False), (saddle, True), (summit, False)):
    h = 1e-5
    columns = []
    for e in np.eye(2):
        a, b = point + h * e, point - h * e
        columns.append((adjugate(hessian(a)) @ gradient(a)
                        - adjugate(hessian(b)) @ gradient(b)) / (2 * h))
    value = det(hessian(point))
    assert np.allclose(np.array(columns).T, value * np.eye(2),
                       atol=1e-4 * abs(value))
    assert (value < 0) == attracts


# False rest point on the mirror diagonal, and the curves on either side.
def transverse_curvature(s):
    H = hessian(np.array([s, s]))
    return H[0, 0] - H[0, 1]


stall_x = brentq(transverse_curvature, 0.02, 0.10)
stall = np.array([stall_x, stall_x])
stall_force = norm(gradient(stall))
A_stall = adjugate(hessian(stall))
assert stall_force > 1.0
assert norm(A_stall @ gradient(stall)) < 1e-8 * norm(A_stall) * stall_force
end_40 = follow(gradient, hessian, 40.0)[2].y[:, -1]
end_50 = follow(gradient, hessian, 50.0)[2].y[:, -1]
assert norm(end_40 - saddle) < 1e-7
assert norm(end_50 - saddle[::-1]) < 1e-7

# ---------- Learned potential: Gaussian kernels fitted to energies ----------
kernel_length, sample_step = 0.05, 0.07
samples = np.array([[-0.12 + sample_step * i, -0.12 + sample_step * j]
                    for i in range(7) for j in range(5)])
sample_energy = np.array([energy(p) for p in samples])
offset = sample_energy.mean()
separation = samples[:, None, :] - samples[None, :, :]
kernel = np.exp(-(separation ** 2).sum(-1) / (2 * kernel_length ** 2))
weights = np.linalg.solve(kernel + 1e-10 * np.eye(len(samples)),
                          sample_energy - offset)


def kernel_terms(p):
    d = np.asarray(p) - samples
    return d, weights * np.exp(-(d ** 2).sum(1) / (2 * kernel_length ** 2))


def learned_energy(p):
    return offset + kernel_terms(p)[1].sum()


def learned_gradient(p):
    d, k = kernel_terms(p)
    return -(k @ d) / kernel_length ** 2


def learned_hessian(p):
    d, k = kernel_terms(p)
    return ((d.T * k) @ d / kernel_length ** 4
            - k.sum() * np.eye(2) / kernel_length ** 2)


learned_min, _, learned_run = follow(learned_gradient, learned_hessian,
                                     angle_deg)
learned_saddle = learned_run.y[:, -1]
assert norm(learned_gradient(learned_saddle)) < 1e-5
learned_eigs = np.linalg.eigvalsh(learned_hessian(learned_saddle))
assert learned_eigs[0] < 0 < learned_eigs[1]
learned_barrier = learned_energy(learned_saddle) - learned_energy(learned_min)
learned_error = learned_barrier - barrier
first_order = ((learned_energy(saddle) - energy(saddle))
               - (learned_energy(minimum) - energy(minimum)))
second_order_scale = sum(
    norm(learned_gradient(p)) ** 2 / np.abs(np.linalg.eigvalsh(hessian(p))).min()
    for p in (minimum, saddle))
assert abs(learned_error - first_order) < second_order_scale + 1e-8
# Reference energies at the learned points leave only a quadratic error.
corrected_error = energy(learned_saddle) - energy(learned_min) - barrier
shift_s, shift_m = learned_saddle - saddle, learned_min - minimum
quad_s = shift_s @ hessian(saddle) @ shift_s / 2
quad_m = shift_m @ hessian(minimum) @ shift_m / 2
assert abs(corrected_error - (quad_s - quad_m)) < (
    0.2 * (abs(quad_s) + abs(quad_m)) + 1e-9)

# ---------- Hop rate and the size of neglected effects ----------
mass = mass_u * const.atomic_mass
kT = const.k * temperature / const.e


def angular_frequency(curvature):
    return np.sqrt(abs(curvature) * const.e / 1e-18 / mass)


omega_min = angular_frequency(eig_min)
omega_saddle = angular_frequency(eig_saddle)


def harmonic_rate(thermal):
    return (omega_min.prod() / (2 * np.pi * omega_saddle[1])
            * np.exp(-barrier / thermal))


def classical_rate(thermal):
    """Flux through the line along the stable mode, by direct integration."""
    s = np.linspace(-spacing / 2, spacing / 2, 801)
    line = saddle[:, None] + modes_saddle[:, 1][:, None] * s
    numerator = np.exp(-(energy_xy(line[0], line[1])
                         - energy(minimum)) / thermal).sum() * (s[1] - s[0])
    X, Y = np.meshgrid(s, s)
    denominator = np.exp(-(energy_xy(X, Y) - energy(minimum))
                         / thermal).sum() * (s[1] - s[0]) ** 2
    speed = np.sqrt(thermal * const.e / (2 * np.pi * mass))
    return speed * 1e9 * numerator / denominator


cold = const.k * 50.0 / const.e
cold_ratio = classical_rate(cold) / harmonic_rate(cold)
assert abs(cold_ratio - 1) < 0.03
anharmonic_ratio = classical_rate(kT) / harmonic_rate(kT)
half_min = const.hbar * omega_min / (2 * kT * const.e)
half_saddle = const.hbar * omega_saddle / (2 * kT * const.e)
vibration_factor = (np.prod(np.sinh(half_min) / half_min)
                    * half_saddle[1] / np.sinh(half_saddle[1]))
tunnel_factor = half_saddle[0] / np.sin(half_saddle[0])
site_curvature = site_barrier * wave ** 2 / 2
relief_min = norm(push_xy(*minimum)) ** 2 / (2 * site_curvature)
relief_saddle = norm(push_xy(*saddle)) ** 2 / (2 * site_curvature)
neighbour_shift = relief_min - relief_saddle
rydberg_eV = const.value("Rydberg constant times hc in eV")

print(f"Hollow-site spacing a: {spacing:.2f} nm")
print(f"Site barrier B: {site_barrier:.2f} eV; coupling C: {coupling:.2f} eV")
print(f"Repulsion E: {repulsion_height:.2f} eV; width w: {repulsion_width:.2f} nm")
print(f"Neighbour position: ({-spacing:.2f}, {-spacing:.2f}) nm")
print(f"Temperature: {temperature:.0f} K; oxygen mass: {mass_u:.0f} u")
print(f"Worst relative error of identity, 4 dimensions: {worst_identity:.1e}")
print(f"Minimum: ({minimum[0]:.5f}, {minimum[1]:.5f}) nm")
print(f"Saddle: ({saddle[0]:.5f}, {saddle[1]:.5f}) nm")
print(f"Hessian eigenvalues, minimum: {eig_min[0]:.2f}, {eig_min[1]:.2f} eV/nm^2")
print(f"Hessian eigenvalues, saddle: {eig_saddle[0]:.2f}, {eig_saddle[1]:.2f} eV/nm^2")
print(f"det H at minimum: {det(hessian(minimum)):.0f} eV^2/nm^4")
print(f"det H at saddle: {det(hessian(saddle)):.0f} eV^2/nm^4")
print(f"Barrier: {barrier:.4f} eV = {barrier / rydberg_eV:.5f} Ry")
print(f"Chosen gradient direction: {angle_deg:.0f} degrees from x")
print(f"Starting gradient: {start_force:.2f} eV/nm")
print(f"Largest change of gradient direction: {worst_angle:.1e} degrees")
print(f"Point with det H = 0: ({fold[0]:.5f}, {fold[1]:.5f}) nm")
print(f"Integral of det H from start to that point: {exponent_fold:.5f}")
print(f"Gradient there = critical force: {critical_force:.4f} eV/nm")
print(f"Angle between path and gradient there: {tangent_angle:.2f} degrees")
print(f"Tilted minimum versus curve, distance: {tilt_gap:.1e} nm")
print(f"Final x at 0.95 of critical force: {held_x:.4f} nm")
print(f"Final x at 1.05 of critical force: {freed_x:.4f} nm")
print(f"False rest point: ({stall[0]:.5f}, {stall[1]:.5f}) nm")
print(f"Gradient at false rest point: {stall_force:.4f} eV/nm")
print(f"End of 40-degree curve: ({end_40[0]:.5f}, {end_40[1]:.5f}) nm")
print(f"End of 50-degree curve: ({end_50[0]:.5f}, {end_50[1]:.5f}) nm")
print(f"Training energies: {len(samples)}; grid step: {sample_step:.2f} nm")
print(f"Kernel length: {kernel_length:.2f} nm")
print(f"Learned saddle: ({learned_saddle[0]:.5f}, {learned_saddle[1]:.5f}) nm")
print(f"Learned barrier: {learned_barrier:.5f} eV")
print(f"Learned barrier error: {1000 * learned_error:.3f} meV")
print(f"First-order estimate of that error: {1000 * first_order:.3f} meV")
print(f"Error with reference energies: {1000 * corrected_error:.4f} meV")
print(f"Quadratic estimate of that error: {1000 * (quad_s - quad_m):.4f} meV")
print(f"Thermal energy kT: {1000 * kT:.2f} meV")
print(f"Harmonic hop rate to this saddle: {harmonic_rate(kT):.3e} 1/s")
print(f"Classical/harmonic rate at 50 K: {cold_ratio:.4f}")
print(f"Classical/harmonic rate at 500 K: {anharmonic_ratio:.4f}")
print(f"Quantum vibration factor on rate: {vibration_factor:.4f}")
print(f"Tunnelling factor on rate: {tunnel_factor:.4f}")
print(f"Rough estimate of barrier change, neighbour relaxing: {1000 * neighbour_shift:.2f} meV")
print(f"Rate factor of that change: {np.exp(-neighbour_shift / kT):.3f}")
print(f"Rate factor for a 0.1 eV barrier error: {np.exp(0.1 / kT):.2f}")
print("success")
```

It prints:

```
Hollow-site spacing a: 0.27 nm
Site barrier B: 0.60 eV; coupling C: 0.10 eV
Repulsion E: 1.00 eV; width w: 0.18 nm
Neighbour position: (-0.27, -0.27) nm
Temperature: 500 K; oxygen mass: 16 u
Worst relative error of identity, 4 dimensions: 1.5e-11
Minimum: (0.00506, 0.00506) nm
Saddle: (0.13299, 0.00081) nm
Hessian eigenvalues, minimum: 157.98, 173.42 eV/nm^2
Hessian eigenvalues, saddle: -159.05, 271.71 eV/nm^2
det H at minimum: 27397 eV^2/nm^4
det H at saddle: -43216 eV^2/nm^4
Barrier: 0.5251 eV = 0.03859 Ry
Chosen gradient direction: 20 degrees from x
Starting gradient: 0.50 eV/nm
Largest change of gradient direction: 4.7e-07 degrees
Point with det H = 0: (0.06796, 0.01322) nm
Integral of det H from start to that point: 2.63804
Gradient there = critical force: 6.9929 eV/nm
Angle between path and gradient there: 25.71 degrees
Tilted minimum versus curve, distance: 1.3e-10 nm
Final x at 0.95 of critical force: 0.0551 nm
Final x at 1.05 of critical force: 0.3284 nm
False rest point: (0.05641, 0.05641) nm
Gradient at false rest point: 11.3837 eV/nm
End of 40-degree curve: (0.13299, 0.00081) nm
End of 50-degree curve: (0.00081, 0.13299) nm
Training energies: 35; grid step: 0.07 nm
Kernel length: 0.05 nm
Learned saddle: (0.13368, 0.00005) nm
Learned barrier: 0.51435 eV
Learned barrier error: -10.755 meV
First-order estimate of that error: -10.877 meV
Error with reference energies: -0.1278 meV
Quadratic estimate of that error: -0.1280 meV
Thermal energy kT: 43.09 meV
Harmonic hop rate to this saddle: 2.000e+07 1/s
Classical/harmonic rate at 50 K: 0.9987
Classical/harmonic rate at 500 K: 0.9849
Quantum vibration factor on rate: 1.0035
Tunnelling factor on rate: 1.0094
Rough estimate of barrier change, neighbour relaxing: 3.68 meV
Rate factor of that change: 0.918
Rate factor for a 0.1 eV barrier error: 10.18
success
```
